# Absorption-edge exponents for a core hole screened by s waves: a program that tests the result

```python
# Threshold exponents of core-level absorption in a metal (sudden core hole).
# Result under test: absorption into partial wave l goes as w**(-alpha_l), with
#   alpha_l = 2 d_l/pi - sum_l' 2 (2l'+1) (d_l'/pi)**2,
# w = energy above threshold, d_l = phase shift at the Fermi level.
# Pure s-wave, spin-degenerate screening: d_0 = pi/2, alpha_0 = 1/2, alpha_1 = -1/2.
# Test model: half-infinite chain, hopping -1 (energy unit t), potential V on the
# end site when the hole is present, Fermi energy -1. Time unit: hbar/t.
# A response tau**(-x) in imaginary time means a spectrum w**(x-1).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, expm, solve
from scipy.optimize import brentq
from scipy.special import expit, gamma

FERMI = -1.0


def alpha(l, shifts):
    """Threshold exponent for partial wave l; shifts maps l to phase shift."""
    loss = sum(2 * (2 * m + 1) * (d / np.pi) ** 2 for m, d in shifts.items())
    return 2 * shifts.get(l, 0.0) / np.pi - loss


def phase_shift(V, energy):
    """Phase shift from the end-site Green function of the half-infinite chain."""
    g = (energy - 1j * np.sqrt(4 - energy ** 2)) / 2
    return -np.angle(1 - V * g)


def log_response(levels, orbitals, start, times):
    """ln <start|exp(-H tau)|start>, up to a constant and a term linear in tau.
    The columns of start are the one-electron states of a Slater determinant."""
    n = start.shape[1]
    overlap = orbitals.T @ start
    ratio = solve(overlap[:n].T, overlap[n:].T).T
    mid = 0.5 * (levels[n - 1] + levels[n])
    result = []
    for tau in times:
        m = (np.exp(-(levels[n:] - mid) * tau / 2)[:, None] * ratio
             * np.exp((levels[:n] - mid) * tau / 2)[None, :])
        result.append(np.linalg.slogdet(np.eye(n) + m.T @ m)[1])
    return np.array(result)


def power(f1, f2, f4):
    """Power x of tau**(-x) from logs at tau, 2 tau, 4 tau.
    Constants and terms linear in tau (threshold energy) cancel."""
    return (f4 - 3 * f2 + 2 * f1) / np.log(2)


def long_time_power(logs):
    """Reduce the leading ln(tau)/tau correction to order 1/tau,
    using two sets of doubled times."""
    return 2 * power(*logs[1:4]) - power(*logs[0:3])


# --- Determinant method against a full Fock-space calculation (4 sites) ---
sites = 4
lower, parity, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
annihilate = []
for j in range(sites):
    op = np.eye(1)
    for k in range(sites):
        op = np.kron(op, parity if k < j else lower if k == j else one)
    annihilate.append(op)
h_small = -np.eye(sites, k=1) - np.eye(sites, k=-1)
phi_small = eigh(h_small)[1][:, :1]
h_small[0, 0] = -2.0
H_fock = sum(h_small[i, j] * annihilate[i].T @ annihilate[j]
             for i in range(sites) for j in range(sites))
state = np.zeros(2 ** sites)
state[0] = 1.0
state = sum(phi_small[j, 0] * annihilate[j].T for j in range(sites)) @ state
state = annihilate[0].T @ state
small_times = [0.5, 1.0, 2.0]
fock_logs = [np.log(state @ expm(-H_fock * s) @ state) for s in small_times]
start_small = np.column_stack([phi_small, np.eye(sites)[:, 0]])
e_small, u_small = eigh(h_small)
det_logs = log_response(e_small, u_small, start_small, small_times)
fock_difference = abs(power(*fock_logs) - power(*det_logs))
assert fock_difference < 1e-9

# --- Long chain: displaced charge and response powers ---
length = 1999
filled = length // 3
times = [15.0, 30.0, 60.0, 120.0]
hop = -np.ones(length - 1)
e0, u0 = eigh_tridiagonal(np.zeros(length), hop)
end_site = np.zeros((length, 1))
end_site[0, 0] = 1.0
sea = u0[:, :filled]
sea_plus = np.column_stack([sea, end_site])
smear_T = 0.02
chain = {}
for V in (-2.0, -1.0, 0.5):
    diagonal = np.zeros(length)
    diagonal[0] = V
    e1, u1 = eigh_tridiagonal(diagonal, hop)
    charge = np.sum(expit((FERMI - e1) / smear_T)) - np.sum(
        expit((FERMI - e0) / smear_T))
    d = phase_shift(V, FERMI)
    x_hole = long_time_power(log_response(e1, u1, sea, times))
    x_added = long_time_power(log_response(e1, u1, sea_plus, times))
    chain[V] = (d, charge, x_hole, x_added, e1[0])
    assert abs(charge - d / np.pi) < 3e-3
    # tolerance: remaining 1/tau and finite-length corrections
    assert abs(x_hole - (d / np.pi) ** 2) < 0.03
    assert abs(x_added - (1 - d / np.pi) ** 2) < 0.03

# --- p-wave photoelectron: centrifugal term, no scattering by the hole ---
site_number = np.arange(1, length + 1)
ep, up = eigh_tridiagonal(2.0 / site_number ** 2, hop)
empty = ep > FERMI
p_logs = [np.log(np.sum(up[0, empty] ** 2 * np.exp(-(ep[empty] - FERMI) * s)))
          for s in times]
x_p_electron = long_time_power(p_logs)
assert abs(x_p_electron - 1) < 0.03

# --- Exponents for pure s-wave screening ---
delta0 = brentq(lambda d: 2 * d / np.pi - 1, 0, np.pi)
pure_s = {0: delta0}
alpha_s, alpha_p = alpha(0, pure_s), alpha(1, pure_s)
d_res, charge_res, xh, xa, bound = chain[-2.0]
assert abs(d_res - delta0) < 1e-12
alpha_s_chain = 1 - (xa + xh)
alpha_p_chain = 1 - (x_p_electron + 2 * xh)
assert abs(alpha_s_chain - alpha_s) < 0.04
assert abs(alpha_p_chain - alpha_p) < 0.06
assert bound < -2
for x in (0.5, 1.5):  # Laplace relation between spectrum and response
    tau = 3.0
    # w = u**2 removes the end-point singularity
    value = quad(lambda u: 2 * u ** (2 * x - 1) * np.exp(-u * u * tau), 0, np.inf)[0]
    assert abs(value / (gamma(x) * tau ** (-x)) - 1) < 1e-7

# --- Sodium-like example, energies in eV ---
hartree = const.physical_constants['Hartree energy in eV'][0]
r_s = 4.0
E_F = 0.5 * (9 * np.pi / 4) ** (2 / 3) / r_s ** 2 * hartree
kT = const.k * 300.0 / const.e
gamma_2p, gamma_1s = 0.01, 0.15      # rough lifetime half-widths
phonon_fwhm, spin_orbit = 0.15, 0.17  # rough
sigma = phonon_fwhm / (2 * np.sqrt(2 * np.log(2)))
energies = (0.1, 0.4)


def lorentz(width):
    return lambda y: width / np.pi / (y * y + width * width)


def gauss(y):
    return np.exp(-0.5 * (y / sigma) ** 2) / (sigma * np.sqrt(2 * np.pi))


def thermal(y):
    return 1 / (4 * kT * np.cosh(y / (2 * kT)) ** 2)


def folded_ratio(a, w, kernel):
    """Power law w**(-a), cut off at E_F, folded with kernel, over w**(-a)."""
    u = np.linspace(0, np.sqrt(E_F), 40001)
    f = 2 * u ** (1 - 2 * a) * kernel(w - u * u)
    return np.sum((f[1:] + f[:-1]) / 2) * (u[1] - u[0]) / w ** (-a)


for w in energies:
    closed = (1 / np.sqrt(w + 1j * gamma_2p)).real * np.sqrt(w)
    assert abs(folded_ratio(0.5, w, lorentz(gamma_2p)) - closed) < 2e-3


def mixed(f):
    """Phase shifts when a share f of the screening charge is in p waves."""
    return {0: (1 - f) * np.pi / 2, 1: f * np.pi / 6}


f_zero = brentq(lambda f: alpha(1, mixed(f)), 0, 1)
assert alpha(1, mixed(f_zero - 0.05)) < 0 < alpha(1, mixed(f_zero + 0.05))

print(f"s phase shift from Friedel rule: {delta0:.4f} rad")
print(f"excitonic gain 2 d0/pi: {2 * delta0 / np.pi:.3f}")
print(f"orthogonality loss 2 (d0/pi)^2: {2 * (delta0 / np.pi) ** 2:.3f}")
print(f"alpha_0 = {alpha_s:.3f}, alpha_1 = {alpha_p:.3f}")
print(f"Fock-space check, difference in power: {fock_difference:.1e}")
print(f"chain: {length} sites, {filled} electrons per spin, E_F = {FERMI} t")
print("chain times (hbar/t):", times)
print("V/t | d/pi | displaced charge | hole power, law | added-e power, law")
for V, (d, q, a, b, _) in chain.items():
    r = d / np.pi
    print(f"{V:4.1f} | {r:.4f} | {q:.4f} | {a:.4f}, {r*r:.4f} | {b:.4f}, {(1-r)**2:.4f}")
print(f"lowest level at V = -2 t: {bound:.4f} t (band bottom -2 t)")
print(f"p-electron power on chain: {x_p_electron:.4f} (law 1)")
print(f"chain alpha_0 = {alpha_s_chain:.4f}, alpha_1 = {alpha_p_chain:.4f}")
print(f"example: r_s = {r_s} bohr, E_F = cutoff = {E_F:.3f} eV")
for w in energies:
    print(f"w = {w} eV: s factor {(w/E_F)**(-alpha_s):.3f}, "
          f"p factor {(w/E_F)**(-alpha_p):.3f} (step = 1)")
print(f"rough half-widths: 2p {gamma_2p} eV, 1s {gamma_1s} eV")
print(f"rough phonon FWHM {phonon_fwhm} eV; kT at 300 K = {kT:.4f} eV")
# The thermal kernel is exact only for a one-electron step, so its values are not
# the many-electron thermal change of these edges (about +5% for s at 0.1 eV).
# The p-edge lifetime values depend on the abrupt cutoff at E_F: without it the
# change at 0.4 eV is about +2%.
print("power law cut off at E_F, folded / unfolded: lifetime (p edge: cutoff-dependent), phonon, one-electron thermal")
for w in energies:
    for name, a, width in (("s", alpha_s, gamma_2p), ("p", alpha_p, gamma_1s)):
        values = [folded_ratio(a, w, k) for k in (lorentz(width), gauss, thermal)]
        print(f"w = {w} eV, {name} edge: " + ", ".join(f"{v:.3f}" for v in values))
w = energies[1]
l2_share = 0.5 * ((w - spin_orbit) / w) ** (-alpha_s)
print(f"rough 2p spin-orbit splitting: {spin_orbit} eV")
print(f"L2/L3 absorption at {w} eV above L3 threshold: {l2_share:.3f}")
# chain Fermi energy lies 1 t above the band bottom, so 1 t stands for E_F
d_high = phase_shift(-2.0, FERMI + w / E_F)
print(f"chain phase shift {w} eV above E_F: {d_high:.4f} rad")
print(f"alpha_0, alpha_1 with that shift: {alpha(0, {0: d_high}):.3f}, "
      f"{alpha(1, {0: d_high}):.3f}")
for f in (0.2, 0.4):
    print(f"p share {f}: alpha_0 = {alpha(0, mixed(f)):.3f}, "
          f"alpha_1 = {alpha(1, mixed(f)):.3f}")
print(f"p share at which alpha_1 = 0: {f_zero:.3f}")
print("all tests passed")
```

Printed output:

```
s phase shift from Friedel rule: 1.5708 rad
excitonic gain 2 d0/pi: 1.000
orthogonality loss 2 (d0/pi)^2: 0.500
alpha_0 = 0.500, alpha_1 = -0.500
Fock-space check, difference in power: 3.8e-13
chain: 1999 sites, 666 electrons per spin, E_F = -1.0 t
chain times (hbar/t): [15.0, 30.0, 60.0, 120.0]
V/t | d/pi | displaced charge | hole power, law | added-e power, law
-2.0 | 0.5000 | 0.5001 | 0.2446, 0.2500 | 0.2442, 0.2500
-1.0 | 0.3333 | 0.3334 | 0.1096, 0.1111 | 0.4389, 0.4444
 0.5 | -0.1061 | -0.1061 | 0.0112, 0.0113 | 1.2134, 1.2236
lowest level at V = -2 t: -2.5000 t (band bottom -2 t)
p-electron power on chain: 0.9978 (law 1)
chain alpha_0 = 0.5112, alpha_1 = -0.4870
example: r_s = 4.0 bohr, E_F = cutoff = 3.132 eV
w = 0.1 eV: s factor 5.596, p factor 0.179 (step = 1)
w = 0.4 eV: s factor 2.798, p factor 0.357 (step = 1)
rough half-widths: 2p 0.01 eV, 1s 0.15 eV
rough phonon FWHM 0.15 eV; kT at 300 K = 0.0259 eV
power law cut off at E_F, folded / unfolded: lifetime (p edge: cutoff-dependent), phonon, one-electron thermal
w = 0.1 eV, s edge: 0.996, 1.128, 1.093
w = 0.1 eV, p edge: 1.010, 0.937, 0.967
w = 0.4 eV, s edge: 0.999, 1.010, 1.005
w = 0.4 eV, p edge: 0.923, 0.997, 0.998
rough 2p spin-orbit splitting: 0.17 eV
L2/L3 absorption at 0.4 eV above L3 threshold: 0.659
chain phase shift 0.4 eV above E_F: 1.5000 rad
alpha_0, alpha_1 with that shift: 0.499, -0.456
p share 0.2: alpha_0 = 0.473, alpha_1 = -0.260
p share 0.4: alpha_0 = 0.393, alpha_1 = -0.073
p share at which alpha_1 = 0: 0.500
all tests passed
```
